# Why gentle in-phase line wiggling costs little dielectric lifetime: a numerical check

```python
# RESULT UNDER TEST
# Facing edges with equal variance s^2 and correlation c have gap variance
# 2 s^2 (1-c). In-phase wiggling (c=1) therefore removes the lifetime loss from
# gap variation, but leaves a loss from slope and field concentration. At fixed
# amplitude this loss is small for long waves and grows as the wavelength shortens.
# Symbols: S0 mean gap, A wiggle amplitude, k wave number, beta Weibull shape,
# m = -d ln(lifetime)/d ln(field), loss = flat lifetime / wiggly lifetime.
# Lengths in nm, voltages in V, fields in MV/cm.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve

S0, A, wavelength = 20.0, 2.0, 200.0
beta, gamma = 1.2, 4.0              # gamma in cm/MV
V_stress, V_use = 8.0, 1.0
E_stress = 10.0 * V_stress / S0    # 1 V/nm = 10 MV/cm
E_use = 10.0 * V_use / S0
m_stress = gamma * E_stress
angle = 2 * np.pi * np.arange(4096) / 4096


def gap(phase, a1=A, a2=A):
    return S0 + a2 * np.sin(angle + phase) - a1 * np.sin(angle)


def log_acceleration(ratio, m, law):
    """ln[lifetime(E0)/lifetime(E)] for ratio = E/E0."""
    if law == "E":
        return m * (ratio - 1)
    if law == "rootE":
        return 2 * m * (np.sqrt(ratio) - 1)
    return m * np.log(ratio)


def loss_factor(ratio, m, law="E"):
    return np.mean(np.exp(beta * log_acceleration(ratio, m, law)))**(1 / beta)


def electrode_field(a, wave, phase, nu=40, ny=64):
    """Finite-difference Laplace solution for infinitely tall lines; returns
    E/E0 on the left edge.

    The curved gap is mapped to 0<u<1; potential = u + psi, psi=0 on edges.
    """
    k = 2 * np.pi / wave
    y = wave * np.arange(ny) / ny
    left = a * np.sin(k * y)
    right = a * np.sin(k * y + phase)
    left1 = a * k * np.cos(k * y)
    right1 = a * k * np.cos(k * y + phase)
    g = S0 + right - left
    g1 = right1 - left1
    left2 = -k**2 * left
    g2 = -k**2 * (right - left)
    du, dy = 1 / nu, wave / ny
    u = (np.arange(1, nu) * du)[:, None]
    uy = -(left1 + u * g1) / g
    uyy = -(left2 + u * g2) / g - 2 * uy * g1 / g
    metric = 1 / g**2 + uy**2
    n = nu - 1
    Du = sp.diags([-np.ones(n-1), np.ones(n-1)], [-1, 1]) / (2 * du)
    Duu = sp.diags([np.ones(n-1), -2*np.ones(n), np.ones(n-1)],
                   [-1, 0, 1]) / du**2
    eye_y = sp.identity(ny, format="csr")
    forward = sp.csr_matrix(np.roll(np.eye(ny), 1, axis=1))
    Dy = (forward - forward.T) / (2 * dy)
    Dyy = (forward + forward.T - 2 * eye_y) / dy**2
    operator = (sp.diags(metric.ravel()) @ sp.kron(Duu, eye_y)
                + sp.diags(2 * uy.ravel()) @ sp.kron(Du, Dy)
                + sp.kron(sp.identity(n), Dyy)
                + sp.diags(uyy.ravel()) @ sp.kron(Du, eye_y))
    psi = spsolve(operator.tocsc(), -uyy.ravel()).reshape(n, ny)
    slope_u = 1 + (4 * psi[0] - psi[1]) / (2 * du)
    return S0 * slope_u * np.sqrt(1 + left1**2) / g


# Gap variance: direct averages, equal and unequal amplitudes
for phase in np.radians([0, 30, 90, 180]):
    for a2 in (A, 0.8 * A):
        s1, s2, c = A / np.sqrt(2), a2 / np.sqrt(2), np.cos(phase)
        predicted = s1**2 + s2**2 - 2 * c * s1 * s2
        assert abs(np.var(gap(phase, A, a2)) - predicted) < 1e-10

# Weakest-link rule: random Weibull segments against the averaged hazard
rng = np.random.default_rng(7)
segments, samples = 64, 30000
segment_ratio = S0 / gap(np.pi / 2)[::4096 // segments]
scales = segments**(1 / beta) * np.exp(-m_stress * (segment_ratio - 1))
first_failure = np.min(rng.weibull(beta, (samples, segments)) * scales, axis=1)
t63 = np.quantile(first_failure, 1 - np.exp(-1))
t10 = np.quantile(first_failure, 0.1)
t63_rule = 1 / loss_factor(segment_ratio, m_stress)
# tolerances are nearly five standard errors of the sampled quantities
assert abs(t63 / t63_rule - 1) < 0.03
assert abs(t10 / t63 / (-np.log(0.9))**(1 / beta) - 1) < 0.07

# Small-variation law for three lifetime laws
for law, q in (("E", 2.0), ("rootE", 1.5), ("power", 1.0)):
    for phase in np.radians([60, 180]):
        small = 0.05
        direct = np.log(loss_factor(S0 / gap(phase, small, small),
                                    m_stress, law))
        formula = (small**2 / 2 * (1 - np.cos(phase)) / S0**2
                   * (beta * m_stress**2 + q * m_stress))
        assert abs(direct / formula - 1) < 0.01

# Electrode-field variance from common and opposed motion
k = 2 * np.pi / wavelength
z = k * S0 / 2
for phase in np.radians([0, 90, 180]):
    small, c = 0.2, np.cos(phase)
    direct = np.std(electrode_field(small, wavelength, phase))
    formula = k * small / 2 * np.sqrt((1 + c) * np.tanh(z)**2
                                      + (1 - c) / np.tanh(z)**2)
    assert abs(direct / formula - 1) < 0.02

# Mean field rise from slanting, in the long-wave limit
long_field = electrode_field(20.0, 1000.0, 0.0)
slant_formula = (20.0 * 2 * np.pi / 1000.0)**2 / 4
assert abs((long_field.mean() - 1) / slant_formula - 1) < 0.08

# Shortest distance between in-phase edges by direct search
y1 = np.linspace(0, wavelength, 801)[:, None]
step = np.linspace(-4, 4, 1601)[None, :]
dx = S0 + A * (np.sin(k * (y1 + step)) - np.sin(k * y1))
shortest = np.sqrt(dx**2 + step**2).min()
shortest_formula = S0 / np.sqrt(1 + (A * k)**2)
assert abs((S0 - shortest) / (S0 - shortest_formula) - 1) < 0.03

# Full field solutions for the example
waves = (400.0, 200.0, 100.0, 60.0)
in_phase = {w: electrode_field(A, w, 0.0) for w in waves}
field_loss = {w: loss_factor(in_phase[w], m_stress) for w in waves}
fine_loss = {w: loss_factor(electrode_field(A, w, 0.0, 80, 128), m_stress)
             for w in (200.0, 60.0)}
anti = electrode_field(A, wavelength, np.pi)
assert all(field_loss[a] < field_loss[b] for a, b in zip(waves, waves[1:]))
assert field_loss[200.0] < 1.1 and field_loss[60.0] > 2
assert abs(anti.max() * (S0 - 2 * A) / S0 - 1) < 0.03
for w in fine_loss:
    assert abs(fine_loss[w] / field_loss[w] - 1) < 0.02

print(f"mean gap {S0:.1f} nm, amplitude {A:.1f} nm, wavelength {wavelength:.0f} nm")
print(f"edge standard deviation s = {A/np.sqrt(2):.3f} nm")
print(f"Weibull shape = {beta:.1f}, field acceleration = {gamma:.1f} cm/MV")
print(f"stress: {V_stress:.1f} V, {E_stress:.2f} MV/cm, m = {m_stress:.1f}")
print(f"use: {V_use:.1f} V, {E_use:.2f} MV/cm")
print("Gap-variation model at stress (field = V/gap, exponential-in-E law):")
for degrees in (0, 30, 90, 180):
    phase = np.radians(degrees)
    spacing = gap(phase)
    c = np.cos(phase)
    estimate = np.exp(A**2 / 2 * (1 - c) / S0**2
                      * (beta * m_stress**2 + 2 * m_stress))
    print(f" phase {degrees} deg: c = {c:.3f}, gap sd = {spacing.std():.3f} nm,"
          f" min gap = {spacing.min():.2f} nm")
    print(f"   loss factor = {loss_factor(S0/spacing, m_stress):.3f},"
          f" small-variation estimate = {estimate:.3f}")
print("Antiphase loss factor at use voltage, laws matched in m at stress:")
use_ratio = E_use / E_stress
for law, m_use in (("E", m_stress * use_ratio),
                   ("rootE", m_stress * np.sqrt(use_ratio)),
                   ("power", m_stress)):
    print(f" {law} law: m = {m_use:.2f},"
          f" loss factor = {loss_factor(S0/gap(np.pi), m_use, law):.3f}")
print("What in-phase wiggling leaves (field at left electrode, stress, E law):")
for w in waves:
    print(f" wavelength {w:.0f} nm: peak E/E0 = {in_phase[w].max():.4f},"
          f" loss factor = {field_loss[w]:.4f}")
for w in fine_loss:
    print(f" mesh-doubling shift of loss at {w:.0f} nm ="
          f" {fine_loss[w]-field_loss[w]:+.5f}")
print(f"at {wavelength:.0f} nm: A k = {A*k:.4f}, k S0/2 = {z:.4f}")
print(f"first-order field change, in phase = {A*k*np.tanh(z):.4f}")
print(f"first-order field change, antiphase = {A*k/np.tanh(z):.4f}")
print(f"amplitude ratio tanh^2(k S0/2) = {np.tanh(z)**2:.4f}")
print(f"mean field rise by slant, long-wave estimate = {(A*k)**2/4:.5f}")
print(f"mean field rise, full solution = {in_phase[200.0].mean()-1:.5f}")
print(f"shortest in-phase distance = {shortest:.3f} nm")
print(f"antiphase peak field, full solution = {anti.max()*E_stress:.3f} MV/cm")
print(f"antiphase peak field, V/min gap = {10*V_stress/(S0-2*A):.3f} MV/cm")
print(f"antiphase loss, electrode field = {loss_factor(anti, m_stress):.3f}")
unequal = gap(0.0, A, 0.8 * A)
print(f"gap model, in phase, amplitudes {A:.1f} and {0.8*A:.1f} nm:"
      f" gap sd = {unequal.std():.3f} nm,"
      f" loss = {loss_factor(S0/unequal, m_stress):.4f}")
offset = 1.0
print(f"constant gap loss of {offset:.1f} nm: loss factor ="
      f" {loss_factor(np.array([S0/(S0-offset)]), m_stress):.3f}")
print(f"random-segment test: t63 sampled/rule = {t63/t63_rule:.4f}")
print("checks complete")
```

Output:

```
mean gap 20.0 nm, amplitude 2.0 nm, wavelength 200 nm
edge standard deviation s = 1.414 nm
Weibull shape = 1.2, field acceleration = 4.0 cm/MV
stress: 8.0 V, 4.00 MV/cm, m = 16.0
use: 1.0 V, 0.50 MV/cm
Gap-variation model at stress (field = V/gap, exponential-in-E law):
 phase 0 deg: c = 1.000, gap sd = 0.000 nm, min gap = 20.00 nm
   loss factor = 1.000, small-variation estimate = 1.000
 phase 30 deg: c = 0.866, gap sd = 0.732 nm, min gap = 18.96 nm
   loss factor = 1.245, small-variation estimate = 1.255
 phase 90 deg: c = 0.000, gap sd = 2.000 nm, min gap = 17.17 nm
   loss factor = 4.051, small-variation estimate = 5.452
 phase 180 deg: c = -1.000, gap sd = 2.828 nm, min gap = 16.00 nm
   loss factor = 12.664, small-variation estimate = 29.725
Antiphase loss factor at use voltage, laws matched in m at stress:
 E law: m = 2.00, loss factor = 1.098
 rootE law: m = 5.66, loss factor = 1.592
 power law: m = 16.00, loss factor = 8.982
What in-phase wiggling leaves (field at left electrode, stress, E law):
 wavelength 400 nm: peak E/E0 = 1.0049, loss factor = 1.0057
 wavelength 200 nm: peak E/E0 = 1.0192, loss factor = 1.0433
 wavelength 100 nm: peak E/E0 = 1.0714, loss factor = 1.4685
 wavelength 60 nm: peak E/E0 = 1.1708, loss factor = 4.5317
 mesh-doubling shift of loss at 200 nm = -0.00000
 mesh-doubling shift of loss at 60 nm = +0.00681
at 200 nm: A k = 0.0628, k S0/2 = 0.3142
first-order field change, in phase = 0.0191
first-order field change, antiphase = 0.2065
amplitude ratio tanh^2(k S0/2) = 0.0925
mean field rise by slant, long-wave estimate = 0.00099
mean field rise, full solution = 0.00092
shortest in-phase distance = 19.961 nm
antiphase peak field, full solution = 5.026 MV/cm
antiphase peak field, V/min gap = 5.000 MV/cm
antiphase loss, electrode field = 13.879
gap model, in phase, amplitudes 2.0 and 1.6 nm: gap sd = 0.283 nm, loss = 1.0343
constant gap loss of 1.0 nm: loss factor = 2.321
random-segment test: t63 sampled/rule = 1.0004
checks complete
```
